The Leading Thermal Correction to the Plasmon Frequency

**The error to be repaired**

A plasmon frequency is a convenient gauge of free-carrier density, because in the simplest model its square is proportional to the density. That model treats the electrons as cold and gives the same frequency at every wavelength. Take a gas with 10¹⁵ electrons per cm³ in a GaAs-like host at 77 K and a plasmon wavelength of 2500 nm. The thermal motion raises the squared frequency by about 9 % within the leading-order theory below. Someone who used the cold formula would read the density about 9 % too high. The cold formula also gives the plasmon no group velocity. Both faults come from leaving out the velocity distribution.

**1. Cold electrons**

Let the free electrons have density n, charge −e and isotropic mass m. They move in an unbounded host of constant permittivity ε, with a uniform positive background that makes the whole neutral. The wave is longitudinal: its electric field E lies along x, the direction of the wavevector q > 0. A transverse wave has no charge density and is a different problem. All small quantities vary as exp(iqx − iωt).

For electrons at rest, Newton's law, continuity and Poisson's equation are

−iωmu₁ = −eE

−iωn₁ + iqnu₁ = 0

iqE = −en₁/ε.

Here u₁ and n₁ are the perturbations of mean velocity and density. The second equation gives u₁ = ωn₁/(qn), and the third gives E = ien₁/(εq), because −1/i = i. Putting both into the first,

−iω²mn₁/(qn) = −ie²n₁/(εq).

Hence

ω² = ωp², with ωp² = ne²/(εm).

The wavevector has cancelled. In this classical mean-field model with constant ε, a dependence on q can come only from velocities that the electrons already have in equilibrium, before the wave disturbs them.

**2. Electrons with a distribution of velocities**

Without collisions, and with the electrons coupled only by the mean field, the distribution f obeys the Vlasov equation

∂f/∂t + **v**·∇f − (eE/m)∂f/∂vx = 0.

The wave depends on x alone, so integrate over vy and vz and write v for vx. The equilibrium becomes ng(v), where g has unit area. To first order,

−i(ω − qv)f₁ = (eE/m)ng′(v)

f₁ = i(eE/m)ng′(v)/(ω − qv).

Integrate f₁ over v to obtain n₁, and insert E = ien₁/(εq). The two factors of i give −1:

n₁ = −(ωp²/q)n₁∫g′/(ω − qv) dv.

For a nonzero wave, cancel n₁. Integrating by parts, with g vanishing at large |v|,

∫g′/(ω − qv) dv = −q∫g/(ω − qv)² dv,

and therefore

1 = ωp²∫g(v)/(ω − qv)² dv.   (A)

The integral is defined first for Im ω > 0, a disturbance growing from nothing in the past. Its pole at v = ω/q then lies above the real axis. For real or damped frequencies the integral is continued by keeping the contour below the pole.

Test on the cold limit: if every electron has v = 0, equation (A) reads 1 = ωp²/ω², as in section 1.

**3. Slow electrons and a fast wave**

At long wavelength the phase velocity w = ω/q is much greater than typical electron velocities. Put z = v/w and use the identity

1/(1 − z)² = 1 + 2z + 3z² + 4z³ + R, R = (5z⁴ − 4z⁵)/(1 − z)².

For a symmetric g the odd averages vanish. If R can be neglected, (A) becomes

1 = (ωp²/ω²)[1 + 3q²⟨v²⟩/ω²].

Multiply by ω². In the small term ω² may be replaced by ωp², since the difference is of higher order. This leaves

ω² = ωp² + 3q²⟨v²⟩.   (B)

The 3 comes from expanding an inverse square. It does not yet refer to any particular distribution.

Test on two streams: let half the electrons have velocity +u and half −u, and set a = q²u². Then (A) is

1 = (ωp²/2)[1/(ω − qu)² + 1/(ω + qu)²] = ωp²(ω² + a)/(ω² − a)².

This is a quadratic for ω², whose upper root is

ω² = ½[2a + ωp² + √(ωp⁴ + 8aωp²)].

For small a the square root is ωp² + 4a − 8a²/ωp², so

ω² = ωp² + 3a − 4a²/ωp².

Since ⟨v²⟩ = u², the term in a agrees with (B). The lower root tends to −a, an instability of the two streams, and is not the plasmon branch.

**4. The thermal gas**

For a nondegenerate parabolic gas at temperature T, g is proportional to exp(−v²/2s²), with s² = kT/m and k Boltzmann's constant. It satisfies g′ = −vg/s². Integration by parts gives

⟨vʲ⁺¹⟩ = −s²∫vʲg′ dv = js²⟨vʲ⁻¹⟩.

Thus ⟨v²⟩ = s², ⟨v⁴⟩ = 3s⁴ and ⟨v⁶⟩ = 15s⁶. From (B),

**ω² = ωp² + 3kTq²/m.**   (C)

The expansion needs a justification, because a Maxwellian has a few electrons at v = w, where R is singular. Take w practically real. Let the contour follow the real axis, but pass below the pole on a half-circle of radius w/2. Everywhere on it |1 − z| is at least 1/2, so the denominator of R is harmless. On the half-circle the Gaussian is no larger than exp(−w²/8s²) times its peak value. The rest of the contour gives a remainder of order ⟨v⁴⟩/w⁴. The neglected part is therefore of second order in

K = q²λD², λD² = εkT/(ne²),

where λD is the Debye length. The definitions give ωp²λD² = kT/m, so (C) can also be written ω²/ωp² = 1 + 3K. "Long wavelength" means qλD ≪ 1.

The resonant electrons damp the wave. Before integration by parts, condition (A) was 1 = (ωp²/q²)∫g′/(v − w) dv. Passing below the pole adds iπ(ωp²/q²)g′(w) to the right side. The main part is about ωp²/ω², and a small change δω alters it by −2δω/ωp. The sum must stay equal to one, so

δω ≈ iπωp³g′(w)/(2q²).

As g′(w) is negative, this is damping. It contains exp(−w²/2s²), which falls faster than any power of K as K → 0. That is why Landau damping does not appear in the power expansion. Inside this exponential w must keep the thermal shift of (C); putting w = ωp/q there overstates the damping by a factor of about exp(3/2).

**5. The next terms, and a test of the coefficients**

Carrying the expansion further, with W = ω²/ωp²,

W = 1 + 3K/W + 15K²/W² + 105K³/W³ + …

The coefficients are 3·1, 5·3 and 7·15. From W = 1 + 3K + …, the first inverse is 1/W = 1 − 3K + …. The K² terms are then −9 + 15 = 6. With that known,

1/W = 1 − 3K + 3K² + …, 1/W² = 1 − 6K + …

and the K³ terms are 9 − 90 + 105 = 24. So

W = 1 + 3K + 6K² + 24K³ + …

This was tested without using the dispersion relation. The linearised Vlasov and Poisson equations were stepped forward in time on a velocity grid, and the frequency was read from the late density oscillation at K = 0.0025 and K = 0.005. A straight line through (W − 1)/K has intercept 2.9997 and slope 6.19. The cubic term predicts a slope of 6 + 24 × 0.0075 = 6.18 between these points, which accounts for most of the departure from 6.

**6. Why 3, and not 1 or 5/3**

The same f₁ gives the pressure along x. At high phase velocity 1/(ω − qv) ≈ 1/ω + qv/ω², so, apart from a common factor,

n₁ ∝ (q/ω²)∫vg′ dv = −q/ω²

P₁ ∝ m(q/ω²)∫v³g′ dv = −3ms²q/ω².

Hence P₁ = 3kTn₁. Since P₀ = nkT, the relative pressure change is three times the relative density change. A quadrature at a phase velocity of 100s gives the ratio 3.0006.

To see how this enters the frequency, write P₁ = γkTn₁ and add the pressure force to the cold momentum equation:

−iωmnu₁ = −enE − iqP₁.

Inserting u₁ and E from section 1 and dividing by −imn₁/q gives

ω² = ωp² + γkTq²/m.

For an adiabatic gas whose compression energy is shared among d directions, (d/2)Nk dT = −P dV. With P = NkT/V this gives dT/T = (2/d)dn/n, and so γ = 1 + 2/d. The collisionless wave heats only the motion along x: d = 1 and γ = 3. If electron–electron collisions shared the energy among three directions well within a period, γ would be 5/3. A gas held at constant temperature would have γ = 1.

**7. A worked case**

The following are rough, rounded values for lightly doped n-type GaAs at 77 K: free density 10¹⁵ cm⁻³, mass 0.067 electron masses and static relative permittivity 12.9. The conduction-band minimum is isotropic, so a single mass suffices. With kT = 6.635 meV the Debye length is 68.78 nm. For a plasmon wavelength of 2500 nm,

q = 2π/2500 nm = 0.002513 nm⁻¹

qλD = 0.173, K = 0.0299

3K = 0.0896.

The zero-q plasmon energy is ħωp = 1.2631 meV. Equation (C) gives

ħω = 1.2631 meV × √1.0896 = 1.3185 meV,

or 0.3188 THz, a shift of 0.0554 meV. The complex root of the continued equation (A) has a real part of 1.3222 meV. The leading formula thus gives a shift about 6 % smaller than the full kinetic shift. Landau damping is slight: −Im ω/ωp is 1.3 × 10⁻⁶.

The formula worsens as the wavelength shortens. At qλD = 0.1, 0.2 and 0.3 the full additions to ω²/ωp² are 0.0306, 0.1321 and 0.3452, while 3K gives 0.03, 0.12 and 0.27. Relative to the full addition, the leading term is low by about 2 %, 9 % and 22 %.

**8. Relaxing the assumptions**

*Scattering.* Momentum loss at rate 1/τ changes the cold equation to ω(ω + i/τ) = ωp². Its solution with positive real part is

ω = √(ωp² − 1/4τ²) − i/2τ.

A rough mobility of 80 000 cm²/Vs gives τ = 3.05 ps and ωpτ = 5.85. The squared real frequency falls by 0.73 % of ωp², small beside the thermal rise of 8.96 %. The linewidth ħ/τ is 0.216 meV, however, about four times the thermal shift. The effect is a displacement of the centre of a broad line, and the centre depends on what is measured: a spectrum weighted by an extra factor 1/ω, as in classical light scattering, has the square of its peak frequency lowered by about 1.5 % of ωp² rather than 0.73 %. These figures assume q = 0 and the same τ for all electrons. Even with only as many ionised donors as free electrons, screened Coulomb scattering added to an energy-independent rate that restores the same mobility makes the fall about 3 %. Ionised impurities scatter slow electrons much more strongly than fast ones; if they dominate, the same mobility can go with a broader line and a fall in the squared frequency comparable with the thermal rise. With density, mass and permittivity held fixed, a rough room-temperature mobility of 8000 cm²/Vs gives ωpτ = 0.58. The wave is then barely oscillatory, since at q = 0 oscillation requires ωpτ > 1/2, and the collisionless result is of little use.

*Degeneracy.* Equation (B) holds for an isotropic distribution in a parabolic band if its tail falls off fast enough, as the Fermi distribution does. Fermi statistics therefore simply change ⟨v²⟩. Here n is 0.0177 of the effective band density 2(mkT/2πħ²)^(3/2), and the q² coefficient rises by 0.31 %.

*Nonparabolicity.* For a Boltzmann gas in a general isotropic band, ∂f₀/∂px = −vx f₀/kT. Repeating section 2 in momentum space gives

1 = [ne²/(εqkT)]⟨vx/(ω − qvx)⟩.

Expanding and keeping even powers of vx,

1 = (Ω²/ω²)[1 + q²⟨vx⁴⟩/(⟨vx²⟩ω²)], Ω² = ne²⟨vx²⟩/(εkT)

ω² = Ω² + q²⟨vx⁴⟩/⟨vx²⟩.

For a parabolic band the ratio is 3s⁴/s² = 3kT/m, as it must be. As a band model take 𝓔(1 + α𝓔) = p²/2m, with 𝓔 the electron energy and α = 0.58 eV⁻¹. This lowers the zero-q squared frequency by 1.89 % and the q² coefficient by 4.03 %, each relative to its parabolic value. The first change matters when an absolute density is sought: it offsets about a fifth of the thermal rise.

*Quantum recoil.* In mean-field quantum theory, absorbing or giving up ħq changes an electron's energy by ħqv + ħr or −ħqv + ħr, with r = ħq²/2m. The two terms of the density response combine as

1/(ω − qv − r) − 1/(ω − qv + r) = 2r/[(ω − qv)² − r²].

The denominator in (A) therefore becomes (ω − qv)² − r². To leading order this adds r² to ω². Being proportional to q⁴, it leaves the coefficient in (C) unchanged. Here r²/ωp² is 8 × 10⁻⁶.

*Host lattice.* The plasmon energy is far below the transverse phonon energy, roughly 33 meV. Letting the permittivity vary with frequency through a single phonon resonance, with a high-frequency value of 10.9, changes the zero-q squared frequency by −0.023 %. Donors that remain neutral matter more. In a hydrogenic estimate for an uncompensated sample, with binding energy about 5.5 meV and radius about 10 nm, there are some 8 neutral donors per 100 free electrons at 77 K, and their polarisability raises ε, and lowers ωp², by roughly 0.5 %.

*Correlations.* The mean field also needs caution here. A sphere of radius λD holds only 1.36 electrons, whereas smooth screening requires many. In the weak-screening estimate, the surrounding cloud changes the potential energy of one electron by −e²/(4πελD). Half of this belongs to each electron, to avoid counting pairs twice, which gives −0.122kT. That is an energy scale, not a computed frequency correction, and the estimate is itself marginal at so small a number.

Electron–electron collisions also need attention. If they were frequent enough to make γ = 5/3, the addition to ω² would be 4.98 % instead of 8.96 %, other parameters unchanged. For a real sample of this kind, the 9 % is therefore only the leading-order result of the collisionless mean-field model; the full kinetic root in section 7 corresponds to 9.6 %. Confirming it to a few per cent would require a theory of correlations and of scattering, a line centre determined well within the linewidth, and accurate independent values of density, mass and permittivity. An error of 1 % in n/(εm) already changes ω² by about a ninth of the thermal rise. The further digits quoted above and in the numerical output serve to compare formulas at fixed inputs; they do not express the accuracy of a prediction for a real sample.

Computed results

```
Extrapolated coefficient of K: 2.9997
Extrapolated coefficient of K^2: 6.19
Pressure response ratio: 3.0006
Free density: 1.0e+15 cm^-3
Temperature: 77 K
Band mass: 0.067 electron masses
Static relative permittivity: 12.9
Plasmon wavelength: 2500 nm
Wavevector q: 0.002513 nm^-1
Thermal energy kT: 6.635 meV
Debye length: 68.78 nm
q times Debye length: 0.1729
K: 0.02988
Zero-q plasmon energy: 1.2631 meV
Thermal addition to squared frequency: 8.96 %
Leading-formula energy: 1.3185 meV
Leading-formula frequency: 0.3188 THz
Leading thermal energy shift: 0.0554 meV
Full kinetic energy: 1.3222 meV
Landau amplitude damping / omega_p: 1.31e-06
q lambda_D=0.1: kinetic addition 0.03063, leading 0.03000
q lambda_D=0.2: kinetic addition 0.13206, leading 0.12000
q lambda_D=0.3: kinetic addition 0.34524, leading 0.27000
Mobility at 77 K: 80000 cm^2/Vs
Relaxation time: 3.047 ps
omega_p tau at 77 K: 5.85
Relaxation linewidth (full width): 0.2160 meV
Relaxation change of squared real frequency: -0.73 %
Room-temperature mobility: 8000 cm^2/Vs
omega_p tau at room temperature: 0.58
Density / effective band density: 0.0177
Degeneracy change of q^2 coefficient: 0.31 %
Band gap used for nonparabolicity: 1.5 eV
Nonparabolicity parameter: 0.580 eV^-1
Nonparabolic change of zero-q squared frequency: -1.89 %
Nonparabolic change of q^2 coefficient: -4.03 %
High-frequency relative permittivity: 10.9
Transverse optical phonon energy: 33.0 meV
Phonon change of zero-q squared frequency: -0.023 %
Quantum recoil / omega_p^2: 8.09e-06
Electrons in Debye sphere: 1.36
Correlation energy per electron / kT: -0.122
Addition if coefficient were 5/3: 4.98 %
```
